# How strongly does elastic strain favour (001) copper grains over (111)?

**Question.** A copper film on a thick substrate contains grains with (001) planes parallel to the surface and others with (111) planes parallel to it. All are stretched by 0.1 percent in every in-plane direction. How much less elastic energy does a (001) grain store, is the difference as large as 1.5 MJ/m³, and how does it scale with strain, film thickness and the elastic constants?

**Answer.** The (111) grain stores about 2.3 times as much energy per volume, but the difference is near 0.15 MJ/m³, a tenth of the suggested figure. A difference of 1.5 MJ/m³ needs a strain of about 0.32 percent. The derivation below also shows that no other grain orientation lies outside these two as long as all grains stay elastic, and under what conditions the advantage survives.

## What is held fixed

The substrate imposes the in-plane strain $e$, the same for every grain. The top face is free of traction. The film is linearly elastic and each grain is uniformly strained, which requires grains much wider than the film is thick. Energies are per unit volume of the unstrained crystal. Since the substrate does not move when a grain boundary migrates, no external work is done, and the difference in stored energy is the elastic driving pressure on the boundary.

Let $\mathbf n$ be the unit normal of the film, written in the cube axes of the crystal. The strain tensor must equal $e$ times the identity within the film plane; its three components involving the normal are free. Every such tensor has the form

$$\varepsilon_{ij}=e\,\delta_{ij}+\tfrac12(g_i n_j+n_i g_j),$$

because the second term vanishes between two in-plane vectors, and the three components of $\mathbf g$ supply the three free strain components.

## Energy for any orientation

The energy density is $W=\tfrac12 C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}$. In a cubic crystal a uniform dilation produces a pure pressure,

$$C_{ijkl}\delta_{kl}=T\delta_{ij},\qquad T=C_{11}+2C_{12}.$$

Inserting the strain gives three terms. The dilation with itself gives $\tfrac12e^2T\delta_{ii}=\tfrac32Te^2$. The cross term, which occurs twice and so loses its factor one half, gives $eT\,\mathbf g\cdot\mathbf n$. The last term is quadratic in $\mathbf g$:

$$W=\tfrac32Te^2+eT\,\mathbf g\cdot\mathbf n+\tfrac12\,\mathbf g\cdot K\mathbf g,\qquad K_{ik}=C_{ijkl}n_jn_l .$$

The derivative $\partial W/\partial\mathbf g=eT\mathbf n+K\mathbf g$ is the traction $\sigma_{ij}n_j$ on the film plane. The free surface sets it to zero, so the film takes the value of $\mathbf g$ that minimizes its energy. For a stable crystal,

$$C_{44}>0,\qquad C_{11}-C_{12}>0,\qquad T>0,$$

the matrix $K$ is positive definite, because $\tfrac12\mathbf g\cdot K\mathbf g$ is itself the energy of a non-zero strain. Thus $\mathbf g=-eTK^{-1}\mathbf n$. The linear term then contributes $-e^2T^2q$ and the quadratic term $+\tfrac12e^2T^2q$, where $q=\mathbf n\cdot K^{-1}\mathbf n$. The result is

$$W=M(\mathbf n)\,e^2,\qquad M(\mathbf n)=\tfrac32T-\tfrac12T^2q .$$

The orientation enters through the single number $q$, which measures how readily the film relaxes along its normal.

## The two orientations

The non-zero cubic constants give

$$K_{ii}=C_{11}n_i^2+C_{44}(1-n_i^2),\qquad K_{ij}=(C_{12}+C_{44})n_in_j\quad(i\ne j),$$

without summation over $i$.

For (001), $K\mathbf n=C_{11}\mathbf n$, so $q=1/C_{11}$ and

$$M_{001}=\frac T2\left(3-\frac T{C_{11}}\right)=\frac{T(2C_{11}-2C_{12})}{2C_{11}}=\frac{(C_{11}-C_{12})T}{C_{11}} .$$

For (111), each $n_i^2=1/3$. Every row of $K$ has the sum

$$L=\frac{C_{11}+2C_{44}}3+2\,\frac{C_{12}+C_{44}}3=\frac{T+4C_{44}}3,$$

so $K\mathbf n=L\mathbf n$, $q=1/L$, and

$$M_{111}=\frac T2\left(3-\frac{3T}{T+4C_{44}}\right)=\frac{6C_{44}T}{T+4C_{44}} .$$

In both cases the crystal has a fourfold or threefold axis along the normal, which forces the in-plane stress to be equal in all directions. Call it $\sigma$. Two in-plane directions do work, so $W=\tfrac12(2\sigma e)=\sigma e$. Comparison with $W=Me^2$ gives $\sigma=Me$: $M$ is the biaxial modulus, and the energy carries no further factor one half.

The difference follows from the two values of $q$:

$$M_{111}-M_{001}=\frac{T^2}2\left(\frac1{C_{11}}-\frac1L\right)=\frac{T^2(L-C_{11})}{2C_{11}L}.$$

Since $L-C_{11}=\tfrac23(2C_{44}-C_{11}+C_{12})$ and $1/L=3/(T+4C_{44})$,

$$M_{111}-M_{001}=\frac{T^2\,(2C_{44}-C_{11}+C_{12})}{C_{11}(T+4C_{44})} .$$

The sign is set by the cubic anisotropy. The reason lies in the change of shape. In both films the strain is a dilation plus a volume-preserving stretch along the normal. For (001) that stretch is diagonal in the cube axes and is resisted by $C_{11}-C_{12}$. For (111) it is proportional to $\delta_{ij}-3n_in_j$, whose diagonal vanishes, and is resisted by $C_{44}$. Copper has $2C_{44}>C_{11}-C_{12}$, so its (001) film is the softer one. At $2C_{44}=C_{11}-C_{12}$ the crystal is elastically isotropic and the difference is zero; below that value the order reverses.

## No orientation lies outside the pair

Suppose $2C_{44}>C_{11}-C_{12}>0$. Then (001) has the lowest modulus of all orientations and (111) the highest.

For the upper limit, the Cauchy–Schwarz inequality applied to $K^{1/2}\mathbf n$ and $K^{-1/2}\mathbf n$ gives $q\ge1/(\mathbf n\cdot K\mathbf n)$. With $S=n_1^2n_2^2+n_2^2n_3^2+n_3^2n_1^2$ and $\sum_i n_i^4=1-2S$,

$$\mathbf n\cdot K\mathbf n=C_{11}+2(2C_{44}-C_{11}+C_{12})S .$$

The largest value of $S$ is $1/3$, reached at (111), where the expression equals $L$. Hence $q\ge1/L$ and $M(\mathbf n)\le M_{111}$.

For the lower limit, consider $N_{ij}=K_{ij}-C_{11}n_in_j$. Its diagonal elements are $C_{44}(1-n_i^2)$ and its off-diagonal ones $-p\,n_in_j$, with $p=C_{11}-C_{12}-C_{44}$. Writing $1-n_i^2$ as the sum of the other two squares gives, for any vector $\mathbf v$,

$$\mathbf v\cdot N\mathbf v=\sum_{i<j}\left[C_{44}(n_j^2v_i^2+n_i^2v_j^2)-2p\,n_in_jv_iv_j\right].$$

The assumed inequalities mean $|p|<C_{44}$, so each bracket is at least $C_{44}(|n_jv_i|-|n_iv_j|)^2\ge0$. Now choose $\mathbf v=K^{-1}\mathbf n$. Then $\mathbf v\cdot K\mathbf v=q$ and $\mathbf v\cdot\mathbf n=q$, so $q-C_{11}q^2\ge0$. Since $q>0$, this gives $q\le1/C_{11}$ and $M(\mathbf n)\ge M_{001}$.

## Numbers for copper

Rough typical constants are $C_{11}=168$, $C_{12}=121$ and $C_{44}=75$ GPa. They give $T=168+242=410$ GPa and an anisotropy ratio $2C_{44}/(C_{11}-C_{12})=150/47=3.19$. Then

$$M_{001}=\frac{47\times410}{168}=114.7\ \text{GPa},\qquad M_{111}=\frac{6\times75\times410}{410+300}=259.9\ \text{GPa}.$$

At $e=10^{-3}$ the stresses are about 115 and 260 MPa. Multiplication by $e^2=10^{-6}$ gives

$$W_{001}=0.115\ \text{MJ/m}^3,\qquad W_{111}=0.260\ \text{MJ/m}^3,$$

$$\frac{W_{111}}{W_{001}}=2.27,\qquad \Delta W=W_{111}-W_{001}=0.145\ \text{MJ/m}^3 .$$

With four atoms per cube of edge 0.361 nm, this difference is 10.7 µeV per atom. It is tiny beside $k_BT=25.9$ meV at 300 K, but the energies of the atoms in a grain add: about 2400 atoms together reach $k_BT$. The preference belongs to whole grains, not to single atoms.

The difference grows as $e^2$. To reach 1.5 MJ/m³ the strain must be

$$e=\sqrt{\frac{1.5\times10^6}{145.2\times10^9}}=3.21\times10^{-3}.$$

The stress in the (111) grain would then be $M_{111}e\approx835$ MPa.

The ratio does not depend on strain in linear elasticity, but it is sensitive to the constants:

$$\frac{M_{111}}{M_{001}}=\frac{6C_{44}C_{11}}{(C_{11}-C_{12})(T+4C_{44})} .$$

The denominator contains the small difference of two large constants. Raising $C_{11}$ and lowering $C_{12}$ by 1 percent each changes $C_{11}-C_{12}$ by 2.9 GPa, or 6 percent. When all three constants are shifted independently by 1 percent up or down, the ratio runs from 2.15 to 2.40 and the difference from 0.138 to 0.153 MJ/m³. "Near 2.3" and "near 0.15 MJ/m³" are as fine as these inputs allow.

## If stress, not strain, is shared

Suppose first that a loading device applies the same stress $\sigma$ to either film. The stored energy is $\sigma^2/M$, now larger for the softer (001) film. The device, however, does work $2\sigma e=2\sigma^2/M$, so the total potential energy is $-\sigma^2/M$, which is lower for (001). The preference keeps its sign although the order of the stored energies reverses.

Narrow grains need not all have the same strain. An idealized case, not the actual limit of a bonded film, gives them a common stress instead. Let a fraction $f$ of the film be (001), let all grains carry one stress, and hold the average strain at $e$. The average strain is $\sigma[f/M_{001}+(1-f)/M_{111}]$, so the film has the effective modulus

$$M_f=\left[\frac f{M_{001}}+\frac{1-f}{M_{111}}\right]^{-1}.$$

The energy released per volume converted to (001) is

$$-e^2\frac{dM_f}{df}=e^2M_f^2\left(\frac1{M_{001}}-\frac1{M_{111}}\right).$$

For $f=1/2$ this is 0.123 MJ/m³, or 0.85 of the equal-strain value. The factor depends on composition. For the first (001) grain in a (111) film, $M_f=M_{111}$ and it is $M_{111}/M_{001}=2.27$; for the last (111) grain it is the inverse, 0.44. This limit ignores the fit of neighbouring grains and their bond to the substrate, so it shows the sensitivity to unequal strain and is not a prediction for a bonded film.

## Thickness: the competition with surface energy

Elastic energy per film area grows with thickness $h$, while surface and interface energies do not. In copper the close-packed (111) surface has the lower energy. Let $\Delta\gamma$ be the combined surface and interface advantage of (111), here taken as a rough 0.1 J/m². A wide (001) grain has the lower total energy if

$$h\,(M_{111}-M_{001})\,e^2>\Delta\gamma .$$

At 0.1 percent strain the two terms balance at $h=0.1/(0.1452\times10^6)$ m, or 689 nm. This thickness is proportional to $\Delta\gamma$ and to $1/e^2$. For a film 1000 nm thick the elastic term is 0.145 J/m², leaving a net advantage of 0.045 J/m²; the balance strain at this thickness is 0.083 percent. The sign of this net advantage is not secure: it reverses if $\Delta\gamma$ exceeds 0.145 J/m². With $\Delta\gamma$ known only roughly, the thickness is an order of magnitude, not a sharp design limit.

A lower energy does not guarantee that a small (001) grain grows, because its boundary also costs energy. Take a cylindrical (001) grain of radius $R$ in a uniform (111) film, with boundary energy $\gamma_b$ per area. Relative to the film without it, its energy is

$$E(R)=2\pi Rh\gamma_b-\pi R^2(h\Delta W-\Delta\gamma).$$

If $h\Delta W\le\Delta\gamma$, this energy rises with $R$ at every size and the grain shrinks. If $h\Delta W>\Delta\gamma$, setting $dE/dR=0$ gives the critical radius above which it grows,

$$R_c=\frac{h\gamma_b}{h\Delta W-\Delta\gamma}.$$

For the 1000 nm film, each 0.1 J/m² of boundary energy adds about 2.2 µm to $R_c$. In a film of many small (111) grains, the growing grain also removes boundaries between them, which lowers this barrier.

## Yielding can remove the advantage

The estimate requires both grains to carry their stress elastically. Copper slips on {111} planes along ⟨110⟩ directions. For unit plane normal $\mathbf m$ and slip direction $\mathbf b$, with $\mathbf m\cdot\mathbf b=0$, the equibiaxial stress $\sigma(\delta_{ij}-n_in_j)$ gives the resolved shear stress

$$\tau=\sigma\,|(\mathbf m\cdot\mathbf n)(\mathbf b\cdot\mathbf n)|=s\sigma .$$

For (001), the largest factor is $s=(1/\sqrt3)(1/\sqrt2)=0.408$. For (111), the inclined planes have $|\mathbf m\cdot\mathbf n|=1/3$ and at most $|\mathbf b\cdot\mathbf n|=2/\sqrt6$, so $s=0.272$. The (001) grain has the larger factor but much the smaller stress: the resolved shears are 47 MPa in (001) and 71 MPa in (111).

A rough scale for moving a dislocation through a film is $Gb/h$, without logarithmic and geometric factors. With slip shear modulus $G=40.7$ GPa, Burgers vector length $b=0.255$ nm and $h=1000$ nm, it is 10.4 MPa. Both resolved stresses are well above it, so film thickness alone is not expected to prevent slip. Other obstacles, such as grain boundaries, a capping layer or stored dislocations, must do so.

If both grains yield at the same resolved shear stress $\tau$, each carries $\sigma=\tau/s$ and stores $\tau^2/(s^2M)$. The energy ratio becomes

$$\frac{W_{111}}{W_{001}}=\left(\frac{0.408}{0.272}\right)^2\frac{114.7}{259.9}=0.993 .$$

The squared factor is $(1/6)/(2/27)=9/4$, which almost cancels the modulus ratio 2.27. The sign of the small remainder has no significance, since a 1 percent change in the constants can reverse it. At 0.1 percent total strain there are thus three regimes for a common, non-hardening flow stress. Above 71 MPa the full elastic advantage remains. Between 71 and 47 MPa only the (111) grain yields, and the advantage shrinks. Below 47 MPa both yield and it is nearly gone. This counts elastic energy alone; the energy of the dislocations left behind is omitted. The near-cancellation also depends on the flow stress being the same in both grains. If film thickness sets it, a dislocation crossing the film on a plane inclined at $\phi$ to the surface has length $h/\sin\phi$, so the critical resolved stress scales as $\sin\phi$. With $\sin^2\phi=8/9$ for (111) and $2/3$ for (001), the ratio becomes $0.993\times\tfrac43=1.32$, and (001) keeps part of its advantage. Once grains yield, the elastic bounds on orientation no longer apply either: other orientations, such as (012), can store less energy than (001).

## Beside a real film

Copper on silicon is a natural case. A rough expansion mismatch of 14 ppm/K produces 0.1 percent strain over $10^{-3}/(14\times10^{-6})=71$ K. Cooling from a stress-free state gives tension, since copper contracts more. If all elastic constants soften by a rough 0.03 percent per kelvin, both moduli and their difference change by 2.1 percent over this interval, and the ratio does not change. Micrometre-thick copper films can carry roughly one to a few hundred MPa, depending on grain size, capping and temperature. The stresses of 115 and 260 MPa are therefore plausible, whereas the 835 MPa needed for a difference of 1.5 MJ/m³ is high for such a film. The estimate assumes that no plastic flow occurs. This must be checked for a given film, because slip in both grains can reduce the advantage from 0.145 MJ/m³ to almost nothing.

Departure from linear elasticity is small by comparison. A model fcc crystal with nearest-neighbour Morse bonds, whose decay constant times bond length is 4, was strained uniformly in the film plane and its three free strain components were relaxed. The energy was summed over the bonds of an infinite crystal, without a surface. At 0.1 percent tension its energies and their difference lie 0.4 percent below the linear values. This crystal has $C_{11}=2C_{12}=2C_{44}$, for which the formulas above predict $M_{111}/M_{001}=3/2$. The relaxed energies, averaged over equal tension and compression to cancel the leading nonlinear term, give 1.5000. The agreement tests the elastic formulas; for copper the 0.4 percent gives only the order of magnitude, because its nonlinear elastic constants are different and shift the two energies by unequal fractions. The remaining values are listed in the numerical output.

## Numbers as computed

```
Input C11, C12, C44 (rough): 168, 121, 75 GPa
T = C11 + 2 C12: 410 GPa
Anisotropy 2 C44/(C11-C12): 3.19
In-plane strain: 0.10 percent
Biaxial modulus (001): 114.7 GPa
Biaxial modulus (111): 259.9 GPa
Modulus difference: 145.2 GPa
Film stress (001): 114.7 MPa
Film stress (111): 259.9 MPa
Energy density (001): 0.1147 MJ/m^3
Energy density (111): 0.2599 MJ/m^3
Energy ratio (111)/(001): 2.266
Energy difference: 0.1452 MJ/m^3
Strain needed for 1.5 MJ/m^3: 0.321 percent
Ratio range, constants +-1 percent: 2.15 to 2.40
Difference range, same: 0.138 to 0.153 MJ/m^3
Morse lattice moduli ratio, formula: 1.5000
Morse lattice moduli ratio, relaxed: 1.5000
Morse alpha times bond length: 4.0
Anharmonic shift of W001 (Morse): -0.40 percent
Anharmonic shift of W111 (Morse): -0.40 percent
Anharmonic shift of difference (Morse): -0.40 percent
Film thickness: 1000 nm
Surface+interface energy gap (rough): 0.10 J/m^2
Elastic gap times thickness: 0.145 J/m^2
Balance thickness at this strain: 689 nm
Balance strain at this thickness: 0.083 percent
Slip factors (001), (111): 0.408, 0.272
Resolved shear (001), (111): 46.8, 70.7 MPa
Lattice constant (rough): 0.361 nm
Burgers vector length: 0.255 nm
Slip shear modulus G: 40.7 GPa
Line-tension scale G b/h: 10.4 MPa
W111/W001 if both yield at one shear stress: 0.993
Driving pressure, equal-stress limit: 0.1234 MJ/m^3
Its ratio to the equal-strain value: 0.850
Expansion mismatch Cu-Si (rough): 14 ppm/K
Temperature change giving the strain: 71 K
Softening rate (rough): 0.03 percent/K
Softening over that change: 2.1 percent
Energy difference per atom: 10.7 micro-eV
kT at 300 K: 25.9 meV
Atoms whose summed difference equals kT: 2426
```
